# A failing check and its repair

Subject: Fastest developer paths when dissolution rate varies linearly with depth.

```python
# Result under test: in resist with dissolution rate r(z) = r0 + g*z (z = depth),
# the fastest path between two points is a circular arc centred where r = 0, and
#   T = arccosh(1 + g^2*(dx^2 + dz^2)/(2*r1*r2)) / |g|,
# provided that the arc stays in the film. If r falls with depth and the arc would
# rise above the top, the path follows the top surface and then leaves tangentially.
# Units: nm, s, nm/s; g in 1/s. x = sideways distance from the opening edge.
from math import gcd
import numpy as np
import sympy as sp
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import dijkstra

thickness = 1000.0
rate_top, rate_bottom = 100.0, 40.0
slope = (rate_bottom - rate_top) / thickness
steep = abs(slope)
zero_depth = rate_top / steep          # depth at which the extended rate is zero


def arc_time(x, r1, r2, g):
    dz = (r2 - r1) / g
    return np.arccosh(1 + g**2 * (x**2 + dz**2) / (2 * r1 * r2)) / abs(g)


def tangent_reach(z):
    return np.sqrt(max(zero_depth**2 - (zero_depth - z)**2, 0.0))


def film_time(x, z):
    """First arrival from the top edge when the rate falls with depth."""
    reach = tangent_reach(z)
    if x <= reach:
        return arc_time(x, rate_top, rate_top + slope * z, slope)
    height = zero_depth - z
    return (x - reach) / rate_top + np.arccosh(zero_depth / height) / steep


def straight_time(length, r1, r2):
    if np.isscalar(r1) and r1 == r2:
        return length / r1
    return length * np.log(r2 / r1) / (r2 - r1)


# --- Eikonal equation for both branches, evaluated at high precision
X, Y, Y1, S = sp.symbols("X Y Y1 S", positive=True)
direct = sp.acosh(1 + (X**2 + (Y - Y1)**2) / (2 * Y * Y1)) / S
skimming = (X - sp.sqrt(Y1**2 - Y**2)) / (S * Y1) + sp.acosh(Y1 / Y) / S
eikonal_error = 0.0
for branch in (direct, skimming):
    residual = (sp.diff(branch, X)**2 + sp.diff(branch, Y)**2) * (S * Y)**2 - 1
    for xv, yv in ((3, 1), (5, 2), (7, sp.Rational(5, 2))):
        value = residual.subs({X: xv, Y: yv, Y1: 3, S: sp.Rational(1, 7)})
        eikonal_error = max(eikonal_error, abs(complex(value.evalf(30))))
assert eikonal_error < 1e-20


# --- Ray equations integrated from the eikonal Hamiltonian
def ray(angle, duration):
    def motion(t, s):
        r = rate_top + slope * s[1]
        k = np.hypot(s[2], s[3])
        return [r * s[2] / k, r * s[3] / k, 0.0, -k * slope]
    start = [0, 0, np.sin(angle) / rate_top, np.cos(angle) / rate_top]
    sol = solve_ivp(motion, (0, duration), start, rtol=1e-10, atol=1e-12,
                    t_eval=np.linspace(0, duration, 30))
    return sol.y[0], sol.y[1]


front_time = 12.0
tau = steep * front_time
front_centre = zero_depth * (1 - np.cosh(tau))     # depth; negative = above film
front_radius = zero_depth * np.sinh(tau)
for degrees in (15, 40, 65, 90):
    angle = np.radians(degrees)
    xs, zs = ray(angle, front_time)
    centre = -zero_depth / np.tan(angle)
    radii = np.hypot(xs - centre, zs - zero_depth)
    assert np.ptp(radii) < 1e-4
    assert abs(film_time(xs[-1], zs[-1]) - front_time) < 1e-5
    assert abs(np.hypot(xs[-1], zs[-1] - front_centre) - front_radius) < 1e-4

# --- Main target: arc geometry, then a ray shot at the target
target_x = 800.0
height_end = zero_depth - thickness
centre_x = (target_x**2 + height_end**2 - zero_depth**2) / (2 * target_x)
arc_radius = np.hypot(centre_x, zero_depth)
launch = np.arctan2(zero_depth, -centre_x)
main_time = film_time(target_x, thickness)
hit_x, hit_z = ray(launch, main_time)
miss = np.hypot(hit_x[-1] - target_x, hit_z[-1] - thickness)
assert miss < 1e-4
chord = np.hypot(target_x, thickness)
bulge = arc_radius - np.sqrt(arc_radius**2 - chord**2 / 4)
# positive offset = ray on the shallow (fast) side of the chord
offset = (hit_x * thickness - hit_z * target_x) / chord
assert np.all(offset[1:-1] > 0) and abs(offset.max() - bulge) < 0.01 * bulge
line_time = straight_time(chord, rate_top, rate_bottom)
line_quad = quad(lambda u: chord / (rate_top + slope * thickness * u), 0, 1)[0]
assert abs(line_time - line_quad) < 1e-9 and main_time < line_time
vertical_time = film_time(0.0, thickness)
vertical_quad = quad(lambda z: 1 / (rate_top + slope * z), 0, thickness)[0]
assert abs(vertical_time - vertical_quad) < 1e-9
weak = -1e-4
weak_time = arc_time(target_x, rate_top, rate_top + weak * thickness, weak)
assert abs(weak_time * rate_top / chord - 1) < 1e-3


# --- Global search over networks of straight segments confined to the film
step, columns, rows = 50.0, 51, 21


def network_times(r_surface, g):
    ix, iz = np.meshgrid(np.arange(columns), np.arange(rows), indexing="ij")
    starts, ends, costs = [], [], []
    for a in range(7):
        for b in range(-6, 7):
            if gcd(a, abs(b)) != 1 or (a == 0 and b < 0):
                continue
            ok = (ix + a < columns) & (iz + b >= 0) & (iz + b < rows)
            i, j = ix[ok], iz[ok]
            r1 = r_surface + g * step * j
            r2 = r_surface + g * step * (j + b)
            length = step * np.hypot(a, b)
            cost = length / r1 if b == 0 else straight_time(length, r1, r2)
            starts.append(i * rows + j)
            ends.append((i + a) * rows + j + b)
            costs.append(cost)
    size = columns * rows
    graph = coo_matrix((np.concatenate(costs),
                        (np.concatenate(starts), np.concatenate(ends))),
                       shape=(size, size)).tocsr()
    return dijkstra(graph, directed=False, indices=0).reshape(columns, rows)


network = network_times(rate_top, slope)
formula = np.array([[film_time(i * step, j * step) for j in range(rows)]
                    for i in range(columns)])
excess = network.ravel()[1:] / formula.ravel()[1:] - 1
assert excess.min() > -1e-9 and excess.max() < 0.006
far_x = 2500.0
far_top = film_time(far_x, 0.0)
far_top_unconfined = arc_time(far_x, rate_top, rate_top, slope)
assert far_top_unconfined < 0.95 * network[-1, 0]
far_bottom = film_time(far_x, thickness)
far_bottom_unconfined = arc_time(far_x, rate_top, rate_bottom, slope)

# Opposite gradient: slow top, fast bottom; the path dives and returns to the top
rising_network = network_times(rate_bottom, steep)[1:, 0]
rising_formula = np.array([arc_time(i * step, rate_bottom, rate_bottom, steep)
                           for i in range(1, columns)])
rising_excess = rising_network / rising_formula - 1
assert rising_excess.min() > -1e-9 and rising_excess.max() < 0.006
dive_x = 1200.0
dive_time = arc_time(dive_x, rate_bottom, rate_bottom, steep)
dive_depth = np.hypot(dive_x / 2, rate_bottom / steep) - rate_bottom / steep
assert dive_depth < thickness

# --- Layered variational formula for any rate profile, top to bottom
cells = 20000
depth = (np.arange(cells) + 0.5) * thickness / cells


def layered_time(rates, x):
    limit = 1 / rates.max()

    def negative(p):
        root = np.sqrt(np.maximum(1 / rates**2 - p**2, 0))
        return -(p * x + root.mean() * thickness)
    best = minimize_scalar(negative, bounds=(0, limit), method="bounded",
                           options={"xatol": 1e-11})
    return max(-best.fun, -negative(limit))


linear = rate_top + slope * depth
for x, expected in ((target_x, main_time), (far_x, far_bottom)):
    assert abs(layered_time(linear, x) / expected - 1) < 2e-5

# --- Neglected effects, with rough typical inputs
wavelength, index, modulation = 365.0, 1.7, 0.3
period = wavelength / (2 * index)
inhibition, inhibition_depth = 0.5, 100.0
exponential = rate_top * (rate_bottom / rate_top)**(depth / thickness)
standing = linear * (1 - modulation * np.cos(2 * np.pi * (thickness - depth) / period))
inhibited = linear * (1 - inhibition * np.exp(-depth / inhibition_depth))
time_exponential = layered_time(exponential, target_x)
time_standing = layered_time(standing, target_x)
time_inhibited = layered_time(inhibited, target_x)

skin_thickness, skin_rate = 100.0, 1.0
skin_loss = skin_rate * main_time
assert skin_loss < skin_thickness
skin_shift = main_time - film_time(target_x - skin_loss, thickness)

# Upper estimate of depletion: top rate applied over an overestimated front length
opening, bath_layer = 1000.0, 10000.0
diffusion, sites, base, order = 1e-9, 1e4, 260.0, 4.0   # m2/s, mol/m3, mol/m3, -
flux = sites * rate_top * 1e-9                          # mol/(m2 s)
front_length = opening + np.pi * chord
outer = opening / 2 + chord
in_film = outer * np.log(outer / (opening / 2))
in_slot = front_length * skin_thickness / opening
in_bath = front_length / np.pi * np.log(bath_layer / (opening / 2))
depletion = flux * (in_film + in_slot + in_bath) * 1e-9 / diffusion / base


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("film thickness", thickness, "nm", 0)
show("rate at top", rate_top, "nm/s", 0)
show("rate at bottom", rate_bottom, "nm/s", 0)
show("rate gradient g", slope, "1/s", 3)
show("depth of zero extended rate", zero_depth, "nm", 1)
show("main target, sideways (at bottom)", target_x, "nm", 0)
show("arc centre x", centre_x, "nm", 1)
show("arc radius", arc_radius, "nm", 1)
show("launch angle from vertical", np.degrees(launch), "deg")
show("argument of arccosh", np.cosh(steep * main_time), "(no unit)", 4)
show("arrival time on arc", main_time, "s", 3)
show("straight path length", chord, "nm", 1)
show("straight path time", line_time, "s", 3)
show("largest arc-chord distance", bulge, "nm", 1)
show("vertical breakthrough time", vertical_time, "s", 3)
show("largest x for direct arc to bottom", tangent_reach(thickness), "nm", 1)
show("front time", front_time, "s", 0)
show("front depth below edge", zero_depth * (1 - np.exp(-tau)), "nm", 1)
show("front circle centre above top", -front_centre, "nm", 1)
show("front circle radius", front_radius, "nm", 1)
show("front circle valid up to x", zero_depth * np.tanh(tau), "nm", 1)
show("front reach along skin", rate_top * front_time, "nm", 0)
show("far targets, sideways", far_x, "nm", 0)
show("far top target, true time", far_top, "s")
show("far top target, unconfined arc", far_top_unconfined, "s")
show("far bottom target, run along skin", far_x - tangent_reach(thickness), "nm", 1)
show("far bottom target, true time", far_bottom, "s")
show("far bottom target, unconfined arc", far_bottom_unconfined, "s")
show("opposite gradient, top target x", dive_x, "nm", 0)
show("opposite gradient, arc time", dive_time, "s")
show("opposite gradient, time along top", dive_x / rate_bottom, "s")
show("opposite gradient, deepest point", dive_depth, "nm", 1)
show("network excess over formula, largest", 100 * excess.max(), "%", 3)
show("same, opposite gradient", 100 * rising_excess.max(), "%", 3)
show("ray miss at main target", miss * 1e6, "1e-6 nm", 3)
show("exponential profile, time", time_exponential, "s")
print(f"standing wave: {wavelength:.0f} nm light, index {index}, rate +/-{modulation:.0%}")
show("standing wave period", period, "nm", 1)
show("standing wave, time", time_standing, "s")
print(f"inhibition: top rate cut by {inhibition:.0%}, decay {inhibition_depth:.0f} nm")
show("surface inhibition, time", time_inhibited, "s")
for name, t in (("exponential", time_exponential), ("standing wave", time_standing),
                ("inhibition", time_inhibited)):
    show(f"time change, {name}", 100 * (t / main_time - 1), "%", 1)
print(f"skin: thickness {skin_thickness:.0f} nm, rate {skin_rate:.0f} nm/s")
show("skin loss by arrival", skin_loss, "nm", 1)
show("arrival earlier if edge were set back by skin loss from the start", skin_shift, "s")
print(f"opening width {opening:.0f} nm, still bath layer {bath_layer:.0f} nm")
print(f"diffusion coefficient {diffusion:.0e} m2/s, rate order in base {order:.0f}")
print(f"acid sites {sites:.0f} mol/m3, developer base {base:.0f} mol/m3")
show("developer depletion, upper estimate", 100 * depletion, "%", 1)
show("rate loss by depletion, upper estimate", 100 * (1 - (1 - depletion)**order), "%", 1)
print("OK")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 154, in <module>
    assert rising_excess.min() > -1e-9 and rising_excess.max() < 0.006
                                           ^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The arc formula held; the comparison network was too coarse for the film with the opposite gradient. There, the fastest paths between nearby points on the top surface dip by less than one 50 nm row of nodes, so the network had to run along the slow surface, and a straight run there costs about 1% extra at distances of a few hundred nm. Both networks now use a 12.5 nm spacing with the tolerance unchanged at 0.6%, and the 50 nm result for the opposite gradient is kept, printed and required to be worse than the fine one.

The change:

```diff
@@ -107,10 +107,12 @@
 assert abs(weak_time * rate_top / chord - 1) < 1e-3
 
-
 # --- Global search over networks of straight segments confined to the film
-step, columns, rows = 50.0, 51, 21
-
-
-def network_times(r_surface, g):
+far_x = 2500.0
+fine_step, coarse_step = 12.5, 50.0
+
+
+def network_times(r_surface, g, step):
+    columns = int(round(far_x / step)) + 1
+    rows = int(round(thickness / step)) + 1
     ix, iz = np.meshgrid(np.arange(columns), np.arange(rows), indexing="ij")
     starts, ends, costs = [], [], []
@@ -135,10 +137,11 @@
 
 
-network = network_times(rate_top, slope)
-formula = np.array([[film_time(i * step, j * step) for j in range(rows)]
-                    for i in range(columns)])
+# Segment directions differ by up to atan(1/6), which alone can cost 0.34 %
+network = network_times(rate_top, slope, fine_step)
+formula = np.array([[film_time(i * fine_step, j * fine_step)
+                     for j in range(network.shape[1])]
+                    for i in range(network.shape[0])])
 excess = network.ravel()[1:] / formula.ravel()[1:] - 1
 assert excess.min() > -1e-9 and excess.max() < 0.006
-far_x = 2500.0
 far_top = film_time(far_x, 0.0)
 far_top_unconfined = arc_time(far_x, rate_top, rate_top, slope)
@@ -147,10 +150,16 @@
 far_bottom_unconfined = arc_time(far_x, rate_top, rate_bottom, slope)
 
-# Opposite gradient: slow top, fast bottom; the path dives and returns to the top
-rising_network = network_times(rate_bottom, steep)[1:, 0]
-rising_formula = np.array([arc_time(i * step, rate_bottom, rate_bottom, steep)
-                           for i in range(1, columns)])
-rising_excess = rising_network / rising_formula - 1
-assert rising_excess.min() > -1e-9 and rising_excess.max() < 0.006
+
+# Opposite gradient: slow top, fast bottom; the path dives and returns to the top.
+# Dips shallower than one row of nodes are lost, so the spacing matters here.
+def rising_excess(step):
+    times = network_times(rate_bottom, steep, step)[1:, 0]
+    x = step * np.arange(1, len(times) + 1)
+    return times / arc_time(x, rate_bottom, rate_bottom, steep) - 1
+
+
+rising_fine, rising_coarse = rising_excess(fine_step), rising_excess(coarse_step)
+assert rising_fine.min() > -1e-9 and rising_fine.max() < 0.006
+assert rising_coarse.min() > -1e-9 and rising_coarse.max() > rising_fine.max()
 dive_x = 1200.0
 dive_time = arc_time(dive_x, rate_bottom, rate_bottom, steep)
@@ -242,6 +251,8 @@
 show("opposite gradient, time along top", dive_x / rate_bottom, "s")
 show("opposite gradient, deepest point", dive_depth, "nm", 1)
-show("network excess over formula, largest", 100 * excess.max(), "%", 3)
-show("same, opposite gradient", 100 * rising_excess.max(), "%", 3)
+print(f"network spacing: fine {fine_step} nm, coarse {coarse_step} nm")
+show("network excess over formula, largest, fine", 100 * excess.max(), "%", 3)
+show("same, opposite gradient, fine", 100 * rising_fine.max(), "%", 3)
+show("same, opposite gradient, coarse", 100 * rising_coarse.max(), "%", 3)
 show("ray miss at main target", miss * 1e6, "1e-6 nm", 3)
 show("exponential profile, time", time_exponential, "s")
```

The mended program passes:

```
film thickness: 1000 nm
rate at top: 100 nm/s
rate at bottom: 40 nm/s
rate gradient g: -0.060 1/s
depth of zero extended rate: 1666.7 nm
main target, sideways (at bottom): 800 nm
arc centre x: -1058.3 nm
arc radius: 1974.3 nm
launch angle from vertical: 57.58 deg
argument of arccosh: 1.7380 (no unit)
arrival time on arc: 19.174 s
straight path length: 1280.6 nm
straight path time: 19.557 s
largest arc-chord distance: 106.7 nm
vertical breakthrough time: 15.272 s
largest x for direct arc to bottom: 1527.5 nm
front time: 12 s
front depth below edge: 855.4 nm
front circle centre above top: 451.0 nm
front circle radius: 1306.4 nm
front circle valid up to x: 1028.2 nm
front reach along skin: 1200 nm
far targets, sideways: 2500 nm
far top target, true time: 25.00 s
far top target, unconfined arc: 23.10 s
far bottom target, run along skin: 972.5 nm
far bottom target, true time: 35.84 s
far bottom target, unconfined arc: 35.48 s
opposite gradient, top target x: 1200 nm
opposite gradient, arc time: 26.96 s
opposite gradient, time along top: 30.00 s
opposite gradient, deepest point: 230.2 nm
network spacing: fine 12.5 nm, coarse 50.0 nm
network excess over formula, largest, fine: 0.326 %
same, opposite gradient, fine: 0.312 %
same, opposite gradient, coarse: 1.127 %
ray miss at main target: 0.022 1e-6 nm
exponential profile, time: 20.52 s
standing wave: 365 nm light, index 1.7, rate +/-30%
standing wave period: 107.4 nm
standing wave, time: 19.88 s
inhibition: top rate cut by 50%, decay 100 nm
surface inhibition, time: 20.23 s
time change, exponential: 7.0 %
time change, standing wave: 3.7 %
time change, inhibition: 5.5 %
skin: thickness 100 nm, rate 1 nm/s
skin loss by arrival: 19.2 nm
arrival earlier if edge were set back by skin loss from the start: 0.16 s
opening width 1000 nm, still bath layer 10000 nm
diffusion coefficient 1e-09 m2/s, rate order in base 4
acid sites 10000 mol/m3, developer base 260 mol/m3
developer depletion, upper estimate: 2.9 %
rate loss by depletion, upper estimate: 11.1 %
OK
```
